# Back-Gate Control of the Front Threshold in a Depleted Oxide Film: a numerical check

```python
"""
Result under test: for a fully depleted film with a front channel,
    d(V_front threshold)/d(V_back) = -Cs*Cb / (Cf*(Cs+Cb)),
Cs, Cb, Cf = film, back-insulator, front-insulator capacitance per area.
It assumes a fixed front surface potential at threshold and a channel of zero
width.  For a fixed small sheet density with centroid X from the front face:
    slope = -(df+X)/(db+t-X),  df = eps_film/Cf,  db = eps_film/Cb.
Potential phi = (E_F - E_C)/q in volts; x = 0 front face, x = t back face.
Gate voltages are counted from constant offsets.  SI units inside.
The electrons are classical (Poisson-Boltzmann) or quantum (Schroedinger).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

q, hbar, eps0 = const.e, const.hbar, const.epsilon_0
temperature = 300.0
Vt = const.k * temperature / q
t_film, t_front, t_back = 10e-9, 20e-9, 50e-9
er_film, er_ins = 10.0, 9.0
donors = 1e23                 # m^-3
N_threshold = 1e14            # m^-2
mass_ratio = 0.3
mass = mass_ratio * const.m_e
band_gap = 3.0                # eV, rough
barrier = 2.5                 # eV, rough channel-to-insulator barrier
D_it = 5e15                   # back-interface states, m^-2 eV^-1
g_gap = 1e23                  # film gap states, m^-3 eV^-1
eps_s = er_film * eps0
Cs, Cf, Cb = eps_s/t_film, er_ins*eps0/t_front, er_ins*eps0/t_back
df, db = eps_s/Cf, eps_s/Cb
Q_donor = q * donors * t_film
Nc = 2 * (mass*const.k*temperature/(2*np.pi*hbar**2))**1.5


def poisson(phi_f, Vb, electrons=True, g=0.0, dit=0.0, M=1000):
    """Solve the film at given front potential; return Vf, N, X, phi_back."""
    h = t_film / M
    k = eps_s / h
    w = np.full(M, h)
    w[-1] = h/2
    phi = np.full(M, float(phi_f))
    for iteration in range(400):
        # the first pass gives the electron-free potential, an upper bound
        active = electrons and iteration > 0
        n = Nc*np.exp(phi/Vt) if active else np.zeros(M)
        res = w*q*(donors - n - g*phi)
        left = np.concatenate(([phi_f], phi[:-1]))
        res += k*(left - phi)
        res[:-1] += k*(phi[1:] - phi[:-1])
        res[-1] += Cb*(Vb - phi[-1]) - q*dit*phi[-1]
        diag = -2*k - w*q*(n/Vt + g)
        diag[-1] += k - Cb - q*dit
        band = np.zeros((3, M))
        band[0, 1:] = k
        band[1] = diag
        band[2, :-1] = k
        step = solve_banded((1, 1), band, -res)
        phi = phi + step
        if iteration > 0 and np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    full = np.concatenate(([phi_f], phi))
    weights = np.concatenate(([h/2], w))
    x = np.linspace(0, t_film, M+1)
    n = Nc*np.exp(full/Vt) if electrons else np.zeros(M+1)
    charge = np.sum(weights*q*(donors - n - g*full))
    D0 = -(charge + Cb*(Vb - full[-1]) - q*dit*full[-1])
    N = np.sum(weights*n)
    X = np.sum(weights*n*x)/N if electrons else 0.0
    return phi_f + D0/Cf, N, X, full[-1]


def classical_threshold(Vb, N):
    """Front threshold at fixed sheet density: Vf, X, phi_front, phi_back."""
    root = brentq(lambda p: np.log(poisson(p, Vb)[1]/N), -2.0, 0.1, xtol=1e-12)
    Vf, _, X, phi_b = poisson(root, Vb)
    return Vf, X, root, phi_b


def depleted_D0(phi_f, Vb):
    """Displacement entering the depleted film at the front face."""
    return (Cs*Cb*(phi_f - Vb) - Q_donor*(Cs + Cb/2))/(Cs + Cb)


def quantum_threshold(Vb, M=400, N=N_threshold):
    """Hard-wall subbands in the depleted film; return Vf, X, E1-E_C(0)."""
    h = t_film/M
    x = h*np.arange(1, M)
    kinetic = hbar**2/(2*mass*h**2)/q
    dos = mass*const.k*temperature/(np.pi*hbar**2)

    def levels(phi_f):
        field = depleted_D0(phi_f, Vb)/eps_s
        phi = phi_f - field*x - q*donors*x**2/(2*eps_s)
        E, psi = eigh_tridiagonal(2*kinetic - phi, np.full(M-2, -kinetic),
                                  select='i', select_range=(0, 9))
        return E, psi, dos*np.logaddexp(0, -E/Vt)

    root = brentq(lambda p: np.log(levels(p)[2].sum()/N), -1.5, 1.0, xtol=1e-12)
    E, psi, occ = levels(root)
    X = np.sum(occ*(x @ psi**2))/occ.sum()
    return root + depleted_D0(root, Vb)/Cf, X, E[0] + root


def slope_of(function, Vb, dV=0.01):
    return (function(Vb + dV) - function(Vb - dV))/(2*dV)


def lever(X):
    return -(df + X)/(db + t_film - X)


slope = -Cs*Cb/(Cf*(Cs + Cb))
slope_back = -Cb*(Cs + Cf)/(Cs*Cf)
V_ref = -3.0
ref = classical_threshold(V_ref, N_threshold)
phi_T = ref[2]

# Fixed surface potential: threshold voltage and slope of the depleted film
for Vb in (-5.0, -3.0, -1.0):
    direct = poisson(phi_T, Vb, electrons=False)[0]
    assert abs(direct - (phi_T + depleted_D0(phi_T, Vb)/Cf)) < 1e-7
s_dep = slope_of(lambda v: poisson(phi_T, v, electrons=False)[0], V_ref)
assert abs(s_dep/slope - 1) < 1e-6
# The same with the mobile electrons kept (their charge is a small correction)
s_mobile = slope_of(lambda v: poisson(phi_T, v)[0], V_ref)
assert abs(s_mobile/slope - 1) < 0.01

# Equal surface potentials mark the end of the front-channel range
V_equal = phi_T - Q_donor/(2*Cb)
assert abs(poisson(phi_T, V_equal, electrons=False)[3] - phi_T) < 1e-7

# Centroid law at low density, from front channel to back channel
worst_lever = 0.0
for Vb in (-5.0, -3.0, -1.0, -0.2, 0.5, 3.0):
    s = slope_of(lambda v: classical_threshold(v, 1e12)[0], Vb)
    X = classical_threshold(Vb, 1e12)[1]
    worst_lever = max(worst_lever, abs(s/lever(X) - 1))
assert worst_lever < 2e-3
s_plus = slope_of(lambda v: classical_threshold(v, N_threshold)[0], 3.0)
X_plus = classical_threshold(3.0, N_threshold)[1]
assert abs(s_plus - slope_back) < 0.2*abs(s_plus - slope)

# Back-interface states and film gap states, electron-free film
def interface_slope(dit):
    return -Cs*Cb/(Cf*(Cs + Cb + q*dit))


def gap_slope(g):
    kap = t_film*np.sqrt(q*g/eps_s)
    return -Cs*Cb*kap/(Cf*(Cb*np.sinh(kap) + Cs*kap*np.cosh(kap)))


for dit in (D_it, 20*D_it):
    s = slope_of(lambda v: poisson(phi_T, v, False, 0.0, dit)[0], V_ref)
    assert abs(s/interface_slope(dit) - 1) < 1e-6
for g in (g_gap, 50*g_gap):
    s = slope_of(lambda v: poisson(phi_T, v, False, g)[0], V_ref)
    assert abs(s/gap_slope(g) - 1) < 1e-5

# Classical and quantum thresholds of the example
rows = []
for Vb in (-1.0, -3.0, -5.0):
    c = classical_threshold(Vb, N_threshold)
    u = quantum_threshold(Vb)
    sc = slope_of(lambda v: classical_threshold(v, N_threshold)[0], Vb)
    su = slope_of(lambda v: quantum_threshold(v)[0], Vb)
    assert abs(su/lever(u[1]) - 1) < 2e-3
    assert abs(su) > abs(sc) > abs(slope)
    rows.append((Vb, c, u, sc, su))
su_fine = slope_of(lambda v: quantum_threshold(v, M=800)[0], V_ref)
mesh_shift = su_fine - rows[1][4]
assert abs(mesh_shift) < 1e-3

# Sizes of neglected effects at the most negative back bias
c5 = rows[2][1]
F_front = (c5[0] - c5[2])/t_front
F_back = (c5[3] + 5.0)/t_back
F_film = Cf*(c5[0] - c5[2])/eps_s
drop = F_front*t_front
wkb = (4*np.sqrt(2*mass*q)/(3*hbar*F_front)
       * (barrier**1.5 - max(barrier - drop, 0.0)**1.5))
hole_margin = band_gap + c5[3]
assert hole_margin > 20*Vt and wkb > 20
dos_kT = mass*const.k*temperature/(np.pi*hbar**2)
F_ref = Cf*(ref[0] - ref[2])/eps_s

uF = 1e2                      # F/m^2 to uF/cm^2
print(f"Film, front, back thickness: {t_film*1e9:.0f}, {t_front*1e9:.0f}, "
      f"{t_back*1e9:.0f} nm")
print(f"Relative permittivity film, insulators: {er_film:.0f}, {er_ins:.0f}")
print(f"Donor density: {donors*1e-6:.1e} cm^-3; temperature: {temperature:.0f} K")
print(f"Threshold sheet density: {N_threshold*1e-4:.1e} cm^-2")
print(f"Donor sheet density: {donors*t_film*1e-4:.1e} cm^-2")
print(f"Mass ratio: {mass_ratio}; thermal voltage: {Vt*1e3:.2f} mV")
print(f"Conduction-band density Nc: {Nc*1e-6:.2e} cm^-3")
print(f"Cs, Cf, Cb: {Cs*uF:.4f}, {Cf*uF:.4f}, {Cb*uF:.4f} uF/cm^2")
print(f"Series Cs*Cb/(Cs+Cb): {Cs*Cb/(Cs+Cb)*uF:.4f} uF/cm^2")
print(f"Donor charge Q: {Q_donor*uF:.5f} uC/cm^2")
print(f"Equivalent lengths df, db: {df*1e9:.2f}, {db*1e9:.2f} nm")
print(f"SLOPE from formula: {slope:.4f} V/V")
print(f"Slope if film drop ignored, -Cb/Cf: {-Cb/Cf:.4f} V/V")
print(f"Slope, Poisson, fixed potential, no electrons: {s_dep:.4f} V/V")
print(f"Slope, Poisson, fixed potential, electrons: {s_mobile:.4f} V/V")
print(f"Threshold potential phi_T (set at -3 V): {phi_T:.4f} V")
for Vb in (-1.0, -3.0, -5.0):
    D0 = depleted_D0(phi_T, Vb)
    print(f"Vb {Vb:.0f} V: D0 {D0*uF:.4f} uC/cm^2, formula VTf "
          f"{phi_T + D0/Cf:.4f} V")
print(f"Formula shift, Vb -1 to -5 V: {slope*(-4.0):.4f} V")
print(f"Back bias of equal surface potentials: {V_equal:.4f} V")
for Vb, c, u, sc, su in rows:
    print(f"Vb {Vb:.0f} V classical: VTf {c[0]:.4f} V, X {c[1]*1e9:.3f} nm, "
          f"slope {sc:.4f}")
    print(f"Vb {Vb:.0f} V quantum: VTf {u[0]:.4f} V, X {u[1]*1e9:.3f} nm, "
          f"slope {su:.4f}")
    print(f"Vb {Vb:.0f} V: lowest level above front band edge {u[2]:.4f} eV")
print(f"Classical shift, -1 to -5 V: {rows[2][1][0]-rows[0][1][0]:.4f} V")
print(f"Quantum shift, -1 to -5 V: {rows[2][2][0]-rows[0][2][0]:.4f} V")
print(f"Quantum slope over formula at -3 V: {rows[1][4]/slope:.4f}")
print(f"Quantum slope change, mesh halved: {mesh_shift:.1e} V/V")
print(f"Worst relative error, centroid law (classical): {worst_lever:.1e}")
print(f"Back-channel slope formula: {slope_back:.4f} V/V")
print(f"Vb +3 V classical: slope {s_plus:.4f} V/V, X {X_plus*1e9:.3f} nm")
print(f"Interface states {D_it*1e-4:.0e} cm^-2 eV^-1: Cit {q*D_it*uF:.4f} uF/cm^2")
print(f"Slope with interface states: {interface_slope(D_it):.4f} V/V")
print(f"Gap states {g_gap*1e-6:.0e} cm^-3 eV^-1: kappa "
      f"{t_film*np.sqrt(q*g_gap/eps_s):.4f}")
print(f"Slope with gap states: {gap_slope(g_gap):.4f} V/V")
print(f"Degeneracy ratio N/(2D density of states*kT): {N_threshold/dos_kT:.1e}")
print(f"Channel own field / film field at -3 V: {q*N_threshold/eps_s/F_ref:.1e}")
print(f"Fields at -5 V, front ins., film front, back ins.: {F_front*1e-8:.3f}, "
      f"{F_film*1e-8:.3f}, {F_back*1e-8:.3f} MV/cm")
print(f"Tunnel exponent, front ins., {barrier} eV barrier: {wkb:.1f}")
print(f"Gap {band_gap} eV: Fermi level above back valence edge at -5 V: "
      f"{hole_margin:.3f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Film, front, back thickness: 10, 20, 50 nm
Relative permittivity film, insulators: 10, 9
Donor density: 1.0e+17 cm^-3; temperature: 300 K
Threshold sheet density: 1.0e+10 cm^-2
Donor sheet density: 1.0e+11 cm^-2
Mass ratio: 0.3; thermal voltage: 25.85 mV
Conduction-band density Nc: 4.12e+18 cm^-3
Cs, Cf, Cb: 0.8854, 0.3984, 0.1594 uF/cm^2
Series Cs*Cb/(Cs+Cb): 0.1351 uF/cm^2
Donor charge Q: 0.01602 uC/cm^2
Equivalent lengths df, db: 22.22, 55.56 nm
SLOPE from formula: -0.3390 V/V
Slope if film drop ignored, -Cb/Cf: -0.4000 V/V
Slope, Poisson, fixed potential, no electrons: -0.3390 V/V
Slope, Poisson, fixed potential, electrons: -0.3376 V/V
Threshold potential phi_T (set at -3 V): -0.0830 V
Vb -1 V: D0 0.1091 uC/cm^2, formula VTf 0.1907 V
Vb -3 V: D0 0.3792 uC/cm^2, formula VTf 0.8687 V
Vb -5 V: D0 0.6493 uC/cm^2, formula VTf 1.5467 V
Formula shift, Vb -1 to -5 V: 1.3559 V
Back bias of equal surface potentials: -0.1332 V
Vb -1 V classical: VTf 0.1514 V, X 1.991 nm, slope -0.3809
Vb -1 V quantum: VTf 0.1824 V, X 3.544 nm, slope -0.4155
Vb -1 V: lowest level above front band edge 0.0637 eV
Vb -3 V classical: VTf 0.8727 V, X 0.600 nm, slope -0.3514
Vb -3 V quantum: VTf 0.9763 V, X 2.234 nm, slope -0.3862
Vb -3 V: lowest level above front band edge 0.1471 eV
Vb -5 V classical: VTf 1.5693 V, X 0.351 nm, slope -0.3462
Vb -5 V quantum: VTf 1.7393 V, X 1.853 nm, slope -0.3779
Vb -5 V: lowest level above front band edge 0.2104 eV
Classical shift, -1 to -5 V: 1.4178 V
Quantum shift, -1 to -5 V: 1.5569 V
Quantum slope over formula at -3 V: 1.1394
Quantum slope change, mesh halved: -8.3e-07 V/V
Worst relative error, centroid law (classical): 7.8e-06
Back-channel slope formula: -0.5800 V/V
Vb +3 V classical: slope -0.5668 V/V, X 9.533 nm
Interface states 5e+11 cm^-2 eV^-1: Cit 0.0801 uF/cm^2
Slope with interface states: -0.3148 V/V
Gap states 1e+17 cm^-3 eV^-1: kappa 0.1345
Slope with gap states: -0.3362 V/V
Degeneracy ratio N/(2D density of states*kT): 3.1e-03
Channel own field / film field at -3 V: 4.2e-03
Fields at -5 V, front ins., film front, back ins.: 0.819, 0.737, 0.837 MV/cm
Tunnel exponent, front ins., 2.5 eV barrier: 144.0
Gap 3.0 eV: Fermi level above back valence edge at -5 V: 2.186 eV
ALL CHECKS PASSED
```
